# The magnetic force theorem for uniaxial anisotropy and its conditions: a program that tests the result

```python
"""Magnetic force theorem for magnetic anisotropy, tested on a d-band monolayer.

Result under test: for magnetisation along a symmetry axis u,
    E(u) - E0 = B(u) - B0 + R(u),
E: self-consistent free energy, B: band free energy in the common potential
found without spin-orbit coupling, R: remainder quadratic in induced densities.
R is of order xi^4 if the interaction sees only charge and longitudinal spin
density, and of order xi^2 if it sees transverse spin density or orbital moment.
The reference state must be stable against the induced densities.
xi: spin-orbit constant (eV); D: on-site density matrix, spin index outermost.
The spin z axis is tied to u, so rotating u changes only the spin-orbit term.
Energies are in eV per atom unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

# Rough model parameters, regime of an iron layer at an iron/MgO interface
N_EL = 7.0
LATTICE_NM = 0.287
DD_SIGMA, DD_PI, DD_DELTA = -0.40, 0.25, -0.04
Z2_SHIFT = 0.5
STONER = 0.9
ORB_POL = 0.02         # weak enough for a stable reference state
STRONG_ORB_POL = 0.1   # used only to show what a strong orbital term does
XI = 0.05
SMEAR = 0.1
N_MESH = 24

# Real d orbitals xy, yz, z2, xz, x2-y2 as traceless quadratic forms
quad = np.zeros((5, 3, 3))
for orb, (i, j) in {0: (0, 1), 1: (1, 2), 3: (0, 2)}.items():
    quad[orb, i, j] = quad[orb, j, i] = np.sqrt(0.5)
quad[2] = np.diag([-1, -1, 2]) / np.sqrt(6)
quad[4] = np.diag([1, -1, 0]) / np.sqrt(2)
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
L = -2j * np.einsum('ibc,acd,jdb->aij', quad, levi, quad)
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(m @ m for m in L), 6 * np.eye(5))
assert np.allclose(L.real, 0)

pauli = np.array([[[1, 0], [0, 1]], [[0, 1], [1, 0]],
                  [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], dtype=complex)

# Angular grid, exact for products of four d orbitals
cos_t, w_t = np.polynomial.legendre.leggauss(6)
phi = 2 * np.pi * np.arange(10) / 10
ct, ph = [g.ravel() for g in np.meshgrid(cos_t, phi, indexing='ij')]
st = np.sqrt(1 - ct**2)
points = np.array([st * np.cos(ph), st * np.sin(ph), ct]).T
weights = np.repeat(w_t, 10) * 2 * np.pi / 10
Y = np.sqrt(15 / (8 * np.pi)) * np.einsum('gb,ibc,gc->gi', points, quad, points)
assert np.allclose((Y.T * weights) @ Y, np.eye(5))
NG = len(weights)

# Observables: charge and three spin densities on the grid, then three L
grid_ops = np.einsum('ast,gi,gj->agsitj', pauli, Y, Y).reshape(4 * NG, 100)
orb_ops = np.array([np.kron(np.eye(2), m) for m in L]).reshape(3, 100)
OPS = np.concatenate([grid_ops, orb_ops])


def kernel(vector_spin, orb_pol):
    """Diagonal interaction kernel of the quadratic functional F."""
    contact = 0.5 * STONER * 4 * np.pi * weights
    return np.concatenate([contact, -vector_spin * contact,
                           -vector_spin * contact, -contact,
                           -orb_pol * np.ones(3)])


KERNELS = {'collinear': kernel(0, 0), 'vector': kernel(1, 0),
           'orbital': kernel(1, ORB_POL)}


def observe(D):
    return (OPS.conj() @ D.ravel()).real


def interaction(D, K):
    return 0.5 * np.sum(K * observe(D)**2)


def potential(D, K):
    return ((K * observe(D)) @ OPS).reshape(10, 10)


def trace(A, D):
    return np.sum(A.conj() * D).real


def bond(direction):
    """Two-centre hopping from projectors on |L along bond| = 0, 1, 2."""
    d = np.array(direction) / np.linalg.norm(direction)
    m = np.einsum('a,aij->ij', d, L)
    m2, one = (m @ m).real, np.eye(5)
    return (DD_SIGMA * (m2 - one) @ (m2 - 4 * one) / 4
            - DD_PI * m2 @ (m2 - 4 * one) / 3
            + DD_DELTA * m2 @ (m2 - one) / 12)


def lattice(n, z2_shift=Z2_SHIFT):
    """Bloch Hamiltonians on half the mesh; the other half is k -> -k."""
    k = (np.arange(n) + 0.5) / n * 2 * np.pi - np.pi
    kx, ky = [g.ravel() for g in np.meshgrid(k[n // 2:], k, indexing='ij')]
    far = 2**-2.5
    terms = [(np.cos(kx), bond([1, 0, 0])), (np.cos(ky), bond([0, 1, 0])),
             (far * np.cos(kx + ky), bond([1, 1, 0])),
             (far * np.cos(kx - ky), bond([1, -1, 0]))]
    h = sum(2 * c[:, None, None] * t for c, t in terms)
    h[:, 2, 2] += z2_shift
    full = np.zeros((len(kx), 10, 10), dtype=complex)
    full[:, :5, :5] = full[:, 5:, 5:] = h
    return full


def fill(h, pot, kT=SMEAR):
    """Band free energy at fixed electron number, and density matrix."""
    e, v = np.linalg.eigh(h + pot)
    nk = len(h)
    mu = brentq(lambda m: expit((m - e) / kT).sum() / nk - N_EL,
                e.min(), e.max(), xtol=1e-14, rtol=1e-14)
    free = mu * N_EL - kT * np.logaddexp(0, (mu - e) / kT).sum() / nk
    vf = v.transpose(1, 0, 2).reshape(10, -1)
    D = (vf * expit((mu - e) / kT).ravel()) @ vf.conj().T / nk
    return free, D


def spin_orbit(axis, xi):
    frame = {'z': (0, 1, 2), 'x': (1, 2, 0)}[axis]
    return 0.5 * xi * sum(np.kron(pauli[b + 1], L[frame[b]]) for b in range(3))


def converge(h, so, K, D):
    """Self-consistency by Anderson mixing; returns free energy and D."""
    xs, rs = [], []
    for _ in range(150):
        V = potential(D, K)
        free, new = fill(h, V + so)
        if abs(potential(new, K) - V).max() < 1e-10:
            return free - trace(V, new) + interaction(new, K), new
        xs.append(D.ravel().view(float).copy())
        rs.append((new - D).ravel().view(float).copy())
        xs, rs = xs[-7:], rs[-7:]
        x = xs[-1] + rs[-1]
        if len(xs) > 1:
            dx, dr = np.diff(xs, axis=0).T, np.diff(rs, axis=0).T
            c = np.linalg.lstsq(dr, rs[-1], rcond=1e-12)[0]
            x = x - (dx + dr) @ c
        D = np.ascontiguousarray(x).view(complex).reshape(10, 10)
    raise RuntimeError('self-consistency not reached')


def order(small, large):
    """Power of xi from values at xi and 2 xi."""
    return np.log2(abs(large) / abs(small))


# Reference state without spin-orbit coupling
start = np.diag([1.0] * 5 + [(N_EL - 5) / 5] * 5).astype(complex)
h = lattice(N_MESH)
K_col = KERNELS['collinear']
E0, D0 = converge(h, 0, K_col, start)
V0 = potential(D0, K_col)
B0 = fill(h, V0)[0]
for K in KERNELS.values():
    assert np.allclose(potential(D0, K), V0, atol=1e-9)
moment = trace(np.kron(pauli[3], np.eye(5)), D0)
assert moment > 1.0

# The vector functional is unchanged by a common rotation of all spins
U = np.kron(expm(0.35j * pauli[1]), np.eye(5))
turned = U @ D0 @ U.conj().T
assert abs(interaction(turned, KERNELS['vector'])
           - interaction(D0, KERNELS['vector'])) < 1e-10

# The potential is the derivative of the interaction energy
rng = np.random.default_rng(1)
X = rng.normal(size=(10, 10)) + 1j * rng.normal(size=(10, 10))
X = X + X.conj().T
for K in KERNELS.values():
    fd = (interaction(D0 + 1e-3 * X, K) - interaction(D0 - 1e-3 * X, K)) / 2e-3
    assert abs(fd - trace(potential(D0, K), X)) < 1e-8

# Stationarity: total energy has no slope where the band energy has one
probe = np.kron(np.eye(2), np.diag([0, 0, 1.0, 0, 0]))
total, band = [], []
for step in (1e-3, -1e-3):
    free, D = fill(h, V0 + step * probe)
    band.append(free)
    total.append(free - trace(V0 + step * probe, D) + interaction(D, K_col))
slope_total = (total[0] - total[1]) / 2e-3
slope_band = (band[0] - band[1]) / 2e-3
assert abs(slope_band - trace(probe, D0)) < 1e-4
assert abs(slope_total) < 1e-4 * abs(slope_band)

# Second-order band energy as an explicit sum over pairs of states
e, v = np.linalg.eigh(h + V0)
mu = brentq(lambda m: expit((m - e) / SMEAR).sum() / len(h) - N_EL,
            e.min(), e.max(), xtol=1e-14)
f = expit((mu - e) / SMEAR)
de = e[:, :, None] - e[:, None, :]
close = abs(de) < 1e-7
ratio = np.where(close, (-f * (1 - f) / SMEAR)[:, :, None],
                 (f[:, :, None] - f[:, None, :]) / np.where(close, 1, de))


def pair_energy(op):
    """Second-order free energy per squared field strength."""
    elements = v.conj().transpose(0, 2, 1) @ op @ v
    return 0.5 * np.sum(ratio * abs(elements)**2) / len(h)


pair_sum = {}
for axis in 'xz':
    so = spin_orbit(axis, 1.0)
    pair_sum[axis] = pair_energy(so)
    t = 0.002
    even = sum(fill(h, V0 + s * t * so)[0] for s in (1, -1)) / 2 - B0
    assert abs(even / t**2 / pair_sum[axis] - 1) < 0.01
    assert abs(trace(so, D0)) < 1e-9

# Stability of the reference against a spontaneous orbital moment
chi_orb = {}
for axis, comp in (('x', 0), ('z', 2)):
    op = np.kron(np.eye(2), L[comp])
    chi_orb[axis] = -2 * pair_energy(op)
    induced = trace(op, fill(h, V0 + 1e-3 * op)[1])
    assert abs(-induced / 1e-3 / chi_orb[axis] - 1) < 0.01
    assert ORB_POL * chi_orb[axis] < 1

# A strong orbital term leaves the small-response state
so = spin_orbit('z', 0.01)
op_z = np.kron(np.eye(2), L[2])
lz_shot = trace(op_z, fill(h, V0 + so)[1])
lz_strong = trace(op_z, converge(h, so, kernel(1, STRONG_ORB_POL), D0)[1])
assert abs(lz_strong) > 0.3 and abs(lz_strong) > 2 * abs(lz_shot)

# One-shot band energies and fully self-consistent energies
XIS = (0.01, 0.02, XI)
shot, full, remainder, naive = {}, {}, {}, {}
for axis in 'xz':
    for xi in XIS:
        so = spin_orbit(axis, xi)
        free, D = fill(h, V0 + so)
        shot[axis, xi] = (free - B0, D - D0)
        for a in (1, 2):
            assert abs(trace(np.kron(pauli[a], np.eye(5)), D)) < 1e-9
        for mode, K in KERNELS.items():
            E, Dsc = converge(h, so, K, D0)
            R = E - E0 - (free - B0)
            low, high = interaction(Dsc - D0, K), interaction(D - D0, K)
            assert low - 1e-12 <= R <= high + 1e-12, (mode, axis, xi)
            if xi == XIS[0]:
                screened = 0.5 * trace(potential(D - D0, K), Dsc - D0)
                assert abs(R / screened - 1) < 0.03, (mode, axis, R, screened)
            full[mode, axis, xi], remainder[mode, axis, xi] = E - E0, R
            if mode == 'collinear':
                own = fill(h, potential(Dsc, K) + so)[0] - B0
                naive[axis, xi] = own

# Orders in xi of the induced densities and of the remainder
parts = {'longitudinal': np.r_[0:NG, 3 * NG:4 * NG],
         'transverse': np.r_[NG:3 * NG], 'orbital': np.r_[4 * NG:4 * NG + 3]}
resp_order = {}
for name, idx in parts.items():
    size = [np.sqrt(sum(np.sum(observe(shot[a, x][1])[idx]**2) for a in 'xz'))
            for x in XIS[:2]]
    resp_order[name] = order(*size)
assert abs(resp_order['longitudinal'] - 2) < 0.15, resp_order
assert abs(resp_order['transverse'] - 1) < 0.1, resp_order
assert abs(resp_order['orbital'] - 1) < 0.1, resp_order
rem_order = {}
for mode in KERNELS:
    rem_order[mode] = order(*[sum(abs(remainder[mode, a, x]) for a in 'xz')
                              for x in XIS[:2]])
assert abs(rem_order['collinear'] - 4) < 0.3, rem_order
assert abs(rem_order['vector'] - 2) < 0.2, rem_order
assert abs(rem_order['orbital'] - 2) < 0.2, rem_order
naive_order = order(*[sum(abs(naive[a, x] - full['collinear', a, x])
                          for a in 'xz') for x in XIS[:2]])
assert abs(naive_order - 2) < 0.2, naive_order

# Anisotropies E(x) - E(z), in meV per atom
mae_band = 1e3 * (shot['x', XI][0] - shot['z', XI][0])
mae_pair = 1e3 * XI**2 * (pair_sum['x'] - pair_sum['z'])
mae_full = {m: 1e3 * (full[m, 'x', XI] - full[m, 'z', XI]) for m in KERNELS}
mae_naive = 1e3 * (naive['x', XI] - naive['z', XI])


def one_shot_mae(ham, pot, kT):
    return 1e3 * (fill(ham, pot + spin_orbit('x', XI), kT)[0]
                  - fill(ham, pot + spin_orbit('z', XI), kT)[0])


# Size of what the example leaves out
kT_room = const.k * 300 / const.e
dense = lattice(96)
mae_dense = one_shot_mae(dense, V0, SMEAR)
mae_room = one_shot_mae(dense, V0, kT_room)
h_shift = lattice(N_MESH, Z2_SHIFT + 0.1)
D_shift = converge(h_shift, 0, K_col, D0)[1]
mae_shift = one_shot_mae(h_shift, potential(D_shift, K_col), SMEAR)
cut = 300
ii, jj = np.meshgrid(np.arange(-cut, cut + 1), np.arange(-cut, cut + 1))
r2 = (ii**2 + jj**2).astype(float)
inside = (r2 > 0) & (r2 <= cut**2)
dip_sum = np.sum(r2[inside]**-1.5) + 2 * np.pi / cut
mu_b = const.physical_constants['Bohr magneton'][0]
a_m = LATTICE_NM * 1e-9
shape = (-1.5 * dip_sum * const.mu_0 * (moment * mu_b)**2
         / (8 * np.pi * a_m**3) / const.e * 1e3)
moment_loss = 0.10
callen_loss = 1 - (1 - moment_loss)**3
to_mj = 1e-3 * const.e / a_m**2 * 1e3
disc_atoms = np.pi * 10.0**2 / LATTICE_NM**2
to_kt = disc_atoms * 1e-3 / kT_room

print(f'd electrons per atom: {N_EL:.1f}')
print(f'lattice constant: {LATTICE_NM:.3f} nm')
print(f'hopping sigma, pi, delta: {DD_SIGMA:.2f}, {DD_PI:.2f}, {DD_DELTA:.2f} eV')
print(f'z2 level shift: {Z2_SHIFT:.2f} eV')
print(f'contact (Stoner) parameter: {STONER:.2f} eV')
print(f'orbital polarisation parameter: {ORB_POL:.2f} eV')
print(f'spin-orbit constant: {XI:.3f} eV')
print(f'smearing kT: {SMEAR:.3f} eV; mesh: {N_MESH} x {N_MESH}')
print(f'spin moment without spin-orbit: {moment:.4f} Bohr magnetons')
print(f'slope of band energy with z2 probe: {slope_band:.5f}')
print(f'slope of total energy with z2 probe: {slope_total:.1e}')
for axis, chi in chi_orb.items():
    print(f'orbital susceptibility along {axis}: {chi:.4f} hbar^2/eV')
print(f'<Lz> at xi = 0.01 eV, one-shot: {lz_shot:.4f} hbar')
print(f'<Lz> same, orbital term {STRONG_ORB_POL:.1f} eV: {lz_strong:.4f} hbar')
for name, p in resp_order.items():
    print(f'order in xi, induced {name} part: {p:.3f}')
for mode, p in rem_order.items():
    print(f'order in xi, remainder R, {mode}: {p:.3f}')
print(f'order in xi, error of separate band sums: {naive_order:.3f}')
for axis, comp in (('x', 0), ('z', 2)):
    lu = observe(shot[axis, XI][1])[4 * NG + comp]
    print(f'one-shot <L> along u = {axis}: {lu:.5f} hbar')
    print(f'band energy change, u = {axis}: {1e3 * shot[axis, XI][0]:.5f} meV')
    for mode in KERNELS:
        print(f'R, u = {axis}, {mode}: {1e3 * remainder[mode, axis, XI]:.6f} meV')
print(f'anisotropy, one-shot bands: {mae_band:.5f} meV/atom')
print(f'anisotropy, second-order pair sum: {mae_pair:.5f} meV/atom')
for mode, val in mae_full.items():
    print(f'anisotropy, self-consistent {mode}: {val:.5f} meV/atom')
print(f'anisotropy, separate band sums: {mae_naive:.5f} meV/atom')
print(f'one-shot anisotropy per area: {mae_band * to_mj:.4f} mJ/m2')
print(f'one-shot, 20 nm disc: {mae_band * to_kt:.2f} kT at 300 K')
for mode, val in mae_full.items():
    print(f'theorem error on disc, {mode}: {(mae_band - val) * to_kt:.3f} kT')
print(f'one-shot, 96 x 96 mesh: {mae_dense:.5f} meV/atom')
print(f'one-shot, 96 x 96 mesh, 300 K electrons: {mae_room:.5f} meV/atom')
print(f'one-shot, z2 level 0.1 eV higher: {mae_shift:.5f} meV/atom')
print(f'dipolar shape term E(x)-E(z): {shape:.5f} meV/atom')
print(f'assumed moment loss at 300 K: {100 * moment_loss:.0f} %')
print(f'anisotropy loss by cubic law: {100 * callen_loss:.1f} %')
print('ALL CHECKS PASSED')
```

Printed output:

```
d electrons per atom: 7.0
lattice constant: 0.287 nm
hopping sigma, pi, delta: -0.40, 0.25, -0.04 eV
z2 level shift: 0.50 eV
contact (Stoner) parameter: 0.90 eV
orbital polarisation parameter: 0.02 eV
spin-orbit constant: 0.050 eV
smearing kT: 0.100 eV; mesh: 24 x 24
spin moment without spin-orbit: 3.0000 Bohr magnetons
slope of band energy with z2 probe: 1.12678
slope of total energy with z2 probe: -2.9e-07
orbital susceptibility along x: 8.0972 hbar^2/eV
orbital susceptibility along z: 10.8218 hbar^2/eV
<Lz> at xi = 0.01 eV, one-shot: 0.0540 hbar
<Lz> same, orbital term 0.1 eV: 1.1322 hbar
order in xi, induced longitudinal part: 1.992
order in xi, induced transverse part: 1.014
order in xi, induced orbital part: 0.997
order in xi, remainder R, collinear: 3.979
order in xi, remainder R, vector: 2.026
order in xi, remainder R, orbital: 1.995
order in xi, error of separate band sums: 1.991
one-shot <L> along u = x: 0.20072 hbar
band energy change, u = x: -4.80578 meV
R, u = x, collinear: 0.000004 meV
R, u = x, vector: -0.024247 meV
R, u = x, orbital: -0.503745 meV
one-shot <L> along u = z: 0.26685 hbar
band energy change, u = z: -5.89152 meV
R, u = z, collinear: -0.000535 meV
R, u = z, vector: -0.039858 meV
R, u = z, orbital: -0.946751 meV
anisotropy, one-shot bands: 1.08573 meV/atom
anisotropy, second-order pair sum: 1.12096 meV/atom
anisotropy, self-consistent collinear: 1.08627 meV/atom
anisotropy, self-consistent vector: 1.10135 meV/atom
anisotropy, self-consistent orbital: 1.52874 meV/atom
anisotropy, separate band sums: 0.79673 meV/atom
one-shot anisotropy per area: 2.1119 mJ/m2
one-shot, 20 nm disc: 160.18 kT at 300 K
theorem error on disc, collinear: -0.079 kT
theorem error on disc, vector: -2.303 kT
theorem error on disc, orbital: -65.358 kT
one-shot, 96 x 96 mesh: 1.08574 meV/atom
one-shot, 96 x 96 mesh, 300 K electrons: 2.08819 meV/atom
one-shot, z2 level 0.1 eV higher: 1.32120 meV/atom
dipolar shape term E(x)-E(z): -0.13847 meV/atom
assumed moment loss at 300 K: 10 %
anisotropy loss by cubic law: 27.1 %
ALL CHECKS PASSED
```
